# Frank's Hollow-Core Radius and the Square Law for SiC Micropipes, part 2

A micropipe in silicon carbide is an empty tube along a screw dislocation. Leaving it empty saves strain energy but costs surface energy, and the balance sets its radius. The question here is when the resulting square law, radius proportional to the square of the Burgers vector, holds.

The dislocation has Burgers vector $b=nc$, with $c$ the lattice repeat along the axis and $n$ an integer. It lies on the axis of a cylinder of outer radius $R$, with a hole of radius $r\ll R$. The shear modulus is $\mu=c_{44}$, the surface energy per area is $\gamma$, and $\rho$ is the distance from the axis, where the shear strain is $b/(2\pi\rho)$. The model assumes linear elasticity, constant $\gamma$, unstrained crystal in equilibrium with the vapour, fixed $b$, and a cylinder held against twisting. With $A=\mu b^2/4\pi$, the energy per unit length of line is

$$E(r)=A\ln\frac{R}{r}+2\pi\gamma r. \tag{8}$$

Its minimum lies at Frank's radius, where $2\pi\gamma r_F=A$:

$$\boxed{\,r_F=\frac{\mu b^2}{8\pi^2\gamma}\,} \tag{10}$$

$$E_{\min}=A\left(\ln\frac{R}{r_F}+1\right). \tag{12}$$

For a hole of another shape, let $s$ measure its size ($s=r$ for a circle) and $sg$ be its surface energy per length, where $g$ depends on the shape and on the surface energies of its faces. Then

$$E=A\ln\frac{R}{s}+sg,\qquad -\frac{A}{s}+g=0,\qquad s=\frac{A}{g}=\frac{\mu b^2}{4\pi g}. \tag{18}$$

At equilibrium the total wall energy $sg$ equals $A$, whatever the shape.

The example uses $\mu=170$ GPa, $\gamma=2$ J/m$^2$, $c=1.5$ nm and $R=10\,000$ nm. It gives $r_F=2.42$, 9.69, 21.8 and 242 nm for $n=1$, 2, 3 and 10.

The computed results at the end also include two earlier checks: an elliptical hole with axis ratio 2:1, and a softening shear law whose energy density is periodic in the strain, with period one.

### Competition with a filled core

The energy (8) rises without limit as $r\to0$, so it can never favour a closed core. That is a defect of continuum elasticity, which fails at atomic distances. A filled core has a finite energy, which can be represented by an effective inner radius $b/\alpha$ in the elastic logarithm:

$$E_{\rm filled}=A\ln\frac{\alpha R}{b}. \tag{24}$$

The dimensionless number $\alpha$ absorbs the energy of the bonds in the core. Comparison with the hollow minimum gives

$$E_{\min}-E_{\rm filled}=A\left[\ln\frac{R}{r_F}+1-\ln\frac{\alpha R}{b}\right]
=A\left[1-\ln\frac{\alpha r_F}{b}\right]. \tag{25}$$

The hollow core has the lower energy when the logarithm exceeds one, that is, when $r_F>e\,b/\alpha$, where $e$ is the base of natural logarithms. Substituting $r_F$ and cancelling one power of $b$ gives the threshold

$$b>b^*=\frac{8\pi^2 e\,\gamma}{\alpha\mu}. \tag{26}$$

For the example, $b^*$ is 2.5 nm if $\alpha=1$ and 0.63 nm if $\alpha=4$. The unit dislocation, with $b=1.5$ nm, falls between these values, and the model cannot decide whether its core is open. For $n=2$, $b=3.0$ nm exceeds both, so the hollow core is favoured for either choice of $\alpha$. The square law therefore describes a family of hollow dislocations that begins near one or two units of $c$ for these parameters. It should not be extrapolated to a core that is filled.

### The meaning of a fixed Burgers vector

The energy was minimised over the radius alone. A dislocation with a large Burgers vector might also lower its energy by splitting. For $n=10$ the prefactor is $A=19\,000$ eV/nm, and the energy is

$$E_{\min}=19\,000\left(\ln\frac{10\,000}{242}+1\right)\ \mathrm{eV/nm}\approx 89\,700\ \mathrm{eV/nm}. \tag{27}$$

Ten hollow unit dislocations, each alone in its own cylinder of the same outer radius, have a total energy of 17,700 eV/nm. This comparison describes complete separation. If the ten lines stayed in one cylinder at spacings much smaller than $R$, they would still share a far field with total Burgers vector $10c$, and less energy would be gained, or none. Each pair at distance $d$ adds an interaction energy $(\mu c^2/2\pi)\ln(R/d)$. For ten lines evenly spaced on a ring, the total exceeds the energy of the single pipe when the ring radius is below about 115 nm.

One way for a split to begin is that a unit dislocation leaves the wall, and there it is held back. Consider a unit dislocation at distance $\rho>r$ from the axis of a hole that retains $n-1$ units, with the outer surface far away. The wall stays free of traction if the hole is replaced by two image dislocations: one of strength $-c$ at distance $r^2/\rho$ from the axis, on the same side, and one of strength $nc$ on the axis. The reason is that the stress-free lines of a screw dislocation are lines of constant $\ln|z-z_0|$. On the circle $|z|=r$, the ratio of the distances to $\rho$ and to $r^2/\rho$ is the constant $\rho/r$, and the distance to the axis is constant too. The enclosed strengths add to $(n-1)c$, as they must.

Parallel screw dislocations of strengths $b_1$ and $b_2$ at distance $d$ repel with force $\mu b_1b_2/(2\pi d)$ per length. The outward force on the unit dislocation is therefore

$$f=\frac{\mu c^2}{2\pi}\left[\frac{n}{\rho}-\frac{1}{\rho-r^2/\rho}\right]
=\frac{\mu c^2}{2\pi}\left[\frac{n}{\rho}-\frac{\rho}{\rho^2-r^2}\right]. \tag{28}$$

Close to the wall the second term dominates, and the dislocation is pulled back. The force vanishes where $n(\rho^2-r^2)=\rho^2$, or

$$\rho=r\sqrt{\frac{n}{n-1}}, \tag{29}$$

and is outward beyond that point. For large $n$ there is thus an energy barrier to splitting by this route: with $r=r_F$ the zero of the force lies 13 nm from the wall for $n=10$. For $n=2$ it lies only about 4 nm away, comparable with the core size of the unit dislocation, and the continuum argument is then unsafe. Its height is not calculated here, and neither is the rate at which it might be crossed. Frank's radius is an equilibrium for a dislocation that keeps its Burgers vector.

### Growth and etching

Crystal growth requires a departure from equilibrium with the vapour. Let $\Delta g$ be the free energy per unit volume needed to move unstrained crystal into the vapour. It is positive during growth and negative during etching. A hole of radius $r$ has had a volume $\pi r^2$ per length removed, so the energy becomes

$$E(r)=A\ln\frac{R}{r}+2\pi\gamma r+\pi r^2\Delta g. \tag{30}$$

This treats the vapour in the pipe as having the same $\Delta g$ everywhere, and the wall as free to reach its stationary radius. Setting the derivative to zero, multiplying by $r/2\pi$ and using $A/2\pi=\gamma r_F$ gives

$$\Delta g\,r^2+\gamma r-\gamma r_F=0. \tag{31}$$

The root that tends to $r_F$ as $\Delta g\to0$ is

$$r=\frac{-\gamma+\sqrt{\gamma^2+4\gamma r_F\Delta g}}{2\Delta g}
=\frac{2r_F}{1+\sqrt{1+4r_F\Delta g/\gamma}}. \tag{32}$$

The second form follows on multiplying numerator and denominator by $\gamma+\sqrt{\gamma^2+4\gamma r_F\Delta g}$. Growth makes the square root larger than one and the hole smaller than $r_F$.

The effect on the power law is found by differentiating (31) at fixed $\gamma$ and $\Delta g$, which gives $(\gamma+2r\Delta g)\,dr=\gamma\,dr_F$. Equation (31) also states that $\gamma r_F=r(\gamma+r\Delta g)$. Since $r_F\propto b^2$,

$$\frac{d\ln r}{d\ln b}=2\,\frac{r_F}{r}\,\frac{dr}{dr_F}
=\frac{2\gamma r_F}{r(\gamma+2r\Delta g)}
=2\,\frac{\gamma+r\Delta g}{\gamma+2r\Delta g}. \tag{33}$$

The exponent is 2 when $r\Delta g\ll\gamma$. In the opposite limit it tends to 1, because the volume term takes over from the surface term. Equation (31) then reduces to $r^2=\gamma r_F/\Delta g$, or

$$r\to b\sqrt{\frac{\mu}{8\pi^2\Delta g}}, \tag{34}$$

from which $\gamma$ has disappeared. For a given supersaturation the largest micropipes depart from the square law first.

To attach numbers, let $\sigma$ be the relative excess of the activity product for one SiC pair over its equilibrium value, and $\Omega$ the volume of a pair. Then

$$\Delta g=\frac{k_BT}{\Omega}\ln(1+\sigma). \tag{35}$$

With a rounded lattice parameter $a=0.31$ nm, $c=1.5$ nm and six pairs per cell, $\Omega=\sqrt3\,a^2c/12=0.0208$ nm$^3$. At $T=2500$ K:

| $\sigma$ | $\Delta g$ (MJ/m$^3$) | $n$ | $r$ (nm) | exponent |
|---|---|---|---|---|
| 0.1% | 1.66 | 3 | 21.4 | 1.97 |
| 0.1% | 1.66 | 10 | 207 | 1.74 |
| 1% | 16.5 | 3 | 18.9 | 1.76 |
| 1% | 16.5 | 10 | 121 | 1.33 |

Both tabulated values lie very close to equilibrium. With a sublimation enthalpy of roughly 6 eV per pair, 1% corresponds to a temperature offset of about 1 K at 2500 K, and the supersaturation that actually reaches the wall inside a pipe is not known here. At $\sigma=10\%$ the $n=10$ radius would be 49 nm with exponent 1.11, and even $n=2$ would have exponent 1.50. A supersaturation of one per cent halves the radius of the $n=10$ pipe. For that case $4r_F\Delta g/\gamma$ is close to 8, so the denominator of (32) is close to 4. Direct numerical minimisation of (30) for $n=10$ was used to test the radii and the local exponents at both supersaturations, and it agreed with (32) and (33).

During etching $\Delta g<0$, and the hole is wider than $r_F$. The square root in (32) remains real while

$$\Delta g\ge-\frac{\gamma}{4r_F}, \tag{36}$$

and at the limit $r=2r_F$. Under weaker etching the minimum is only local. Equation (31) then has a second, larger root, at which the energy is a maximum, and a hole wider than that keeps widening. For $n=10$ at half the limiting $\Delta g$, the minimum lies at 284 nm and the maximum at 1654 nm. Under etching stronger than the limit (30) has no minimum: its derivative is negative at every radius, and the hole widens without an equilibrium size. For $n=10$ the limit is $\Delta g=-2.06$ MJ/m$^3$, an undersaturation of 0.12% at 2500 K, with a limiting radius of 484 nm. Since $r_F\propto b^2$, the tolerated undersaturation falls as $1/b^2$ when it is small.

### Twist and facets

The cylinder was so far held against twisting. The stress of a screw dislocation exerts a torque about the axis, and a rod with free ends relieves it by twisting through an angle $\beta$ per length. Away from the ends the shear strain becomes $b/(2\pi\rho)-\beta\rho$, and the elastic energy is

$$\pi\mu\int_r^R\!\left(\frac{b}{2\pi\rho}-\beta\rho\right)^2\!\rho\,d\rho
=A\ln\frac{R}{r}-\frac{\mu b\beta}{2}(R^2-r^2)+\frac{\pi\mu\beta^2}{4}(R^4-r^4). \tag{37}$$

The minimum over $\beta$ lies at $\beta=b/[\pi(R^2+r^2)]$. There the quadratic term cancels half of the linear one, and the energy is lowered by

$$\frac{\mu b\beta}{4}(R^2-r^2)=A\,\frac{R^2-r^2}{R^2+r^2}. \tag{38}$$

For $r\ll R$ this is $A(1-2r^2/R^2)$, which adds $4Ar/R^2$ to $dE/dr$. The balance becomes $1/r=1/r_F+4r/R^2$, so the relative change of radius is about $-4r_F^2/R^2$. For $n=10$ in a rod of radius 10,000 nm it is $-0.23\%$.

Facets matter more for how a radius is defined than for the scaling. By (18), a regular hexagonal hole with the same $\gamma$ on its six faces has perimeter $A/\gamma$, equal to that of Frank's circle. For $n=10$ its side is 254 nm and the distance from centre to face is 220 nm, which is 9% less than $r_F$. At equilibrium with the vapour this factor is the same for every $n$. The wall strain is no longer uniform. For $n=10$ it is about 0.8% at the centre of a face and above 2% about 1 nm from a corner, where the linear elastic strain diverges.

### Comparison with real micropipes

Micropipes in SiC have radii that range, roughly, from tens of nanometres to micrometres, and the example with $n$ from 3 to 10 falls in the lower part of that range. This overlap is not a test of (10), which would need $r$ and $b$ measured on the same pipes. The modulus and lattice repeat are typical of 6H-SiC. The surface energy is the least certain input, since it depends on the facets, on their reconstruction and on the vapour in contact with them. At fixed $\mu$ and $b$, changing $\gamma$ from 1 to 4 J/m$^2$ moves the $n=10$ radius from 484 to 121 nm. This range does not bound the uncertainty. Fits of (10) to measured pipes have given effective values well below 1 J/m$^2$, some near 0.2 J/m$^2$. That value makes every radius ten times larger than in the example and puts $b^*$ (0.25 nm for $\alpha=1$) below $c$. The model would then give the unit dislocation a hole of radius 24 nm, whereas unit screw dislocations in 6H-SiC are generally found with closed cores. The modulus at growth temperature is lower than at room temperature, and at fixed $\gamma$ the radius falls in the same proportion. The assumption that growth necessarily breaks is equilibrium with the vapour; in the example a supersaturation of 1% changes the $n=10$ radius by a factor of two.

These uncertainties affect the test of the theory in different ways. An error in a common value of $\mu$ or $\gamma$ changes the slope of a plot of $r$ against $b^2$ but leaves it straight. Supersaturation bends the plot downwards at large $b$, and undersaturation bends it upwards. A straight line through the origin is therefore what (10) predicts for micropipes that share one surface energy and stayed near equilibrium, and its slope $\mu/(8\pi^2\gamma)$ then gives the ratio $\gamma/\mu$. If the supersaturation during the last exchange of atoms at the wall is unknown, a slope taken from large pipes alone can be mistaken for a different surface energy. The smaller hollow pipes give the safer estimate, provided that $r|\Delta g|\ll\gamma$ holds for them and that they lie above the filled-core threshold (26). At a supersaturation of 10% the first condition fails in the example even for $n=2$.

## Computed results

```
Shear modulus c44: 170 GPa
Surface energy: 2.0 J/m^2
Lattice parameters a, c: 0.31, 1.50 nm
Outer radius: 10000 nm
n; b (nm); Frank radius (nm); minimised (nm); wall strain (%)
 1;   1.5;    2.42;    2.42;  9.86
 2;   3.0;    9.69;    9.69;  4.93
 3;   4.5;   21.80;   21.80;  3.29
 4;   6.0;   38.76;   38.76;  2.46
 6;   9.0;   87.20;   87.20;  1.64
 8;  12.0;  155.02;  155.02;  1.23
10;  15.0;  242.22;  242.22;  0.99
Fitted exponent of minimised radii: 2.00000
n=10 prefactor A: 18998.1 eV/nm
n=10 wall energy at minimum: 18998.1 eV/nm
n=10 total energy: 89681 eV/nm
Ten separate hollow n=1 lines: 17717 eV/nm
Ellipse 2:1, wall energy / A: 1.00000
Hollow-core threshold b, alpha=1: 2.53 nm
Hollow-core threshold b, alpha=4: 0.63 nm
n=10 radius for gamma=1 J/m^2: 484.4 nm
n=10 radius for gamma=4 J/m^2: 121.1 nm
Temperature: 2500 K
Volume per SiC pair: 0.02081 nm^3
Supersaturation 0.1 %: dg = 1.658 MJ/m^3
  n=3: radius 21.42 nm, local exponent 1.966
  n=10: radius 206.77 nm, local exponent 1.745
Supersaturation 1.0 %: dg = 16.507 MJ/m^3
  n=3: radius 18.86 nm, local exponent 1.763
  n=10: radius 121.13 nm, local exponent 1.333
n=10 etching limit: dg = -2.064 MJ/m^3
n=10 limiting undersaturation: 0.124 %
n=10 radius at etching limit: 484.4 nm
Periodic shear law, n=1: radius change -3.377 %
Periodic shear law, n=2: radius change -0.809 %
Periodic shear law, n=10: radius change -0.032 %
n=10 hexagonal hole side: 253.7 nm
n=10 hexagon centre-to-face: 219.7 nm
n=10 free-rod twist: radius change -0.233 %
```
